# Spurious splitting of a p level from a truncated GW sum: a program that tests the result

```python
# RESULT UNDER TEST
# A p level (orbitals x, y, z) of a spherical closed-shell ion has the GW
# correlation self-energy Sigma_ij(omega), a sum over intermediate orbitals.
# Complete shells give a multiple of the identity.  Keeping k real members
# (projector P) of an empty p shell gives
#     Sigma = (A + B/6) P + (B/2) k 1 ,
# so Sigma splits by D = A + B/6, although symmetry forbids a splitting.
#   A, B  : monopole and quadrupole strengths of the shell (negative)
#   w     : coupling of an orbital pair to a screening excitation
#   Omega : excitation energies of the direct random-phase approximation
# System: Ga+ ion, its empty 4p level, one-shot GW from Hartree-Fock.
# Internal units are Hartree atomic units; printed energies are in eV.
from types import SimpleNamespace
import numpy as np
from scipy.constants import physical_constants, fine_structure
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.linalg import eigh
from pyscf import gto, scf, ao2mo

EV = physical_constants['Hartree energy in eV'][0]
X, Y, Z_AXIS = 0, 1, 2


def run_hartree_fock(basis, relativistic=False):
    mol = gto.M(atom='Ga 0 0 0', charge=1, spin=0, basis=basis, verbose=0)
    mf = scf.RHF(mol)
    if relativistic:
        mf = mf.sfx2c1e()
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    return mol, mf


def spherical_shells(mol, mf):
    """Orbitals R_nl(r) Y_lm, one aligned set of 2l+1 members per shell."""
    fock, overlap = mf.get_fock(), mf.get_ovlp()
    first = mol.ao_loc_nr()
    rows = {}
    for sh in range(mol.nbas):
        l = mol.bas_angular(sh)
        for c in range(mol.bas_nctr(sh)):
            start = first[sh] + c * (2 * l + 1)
            rows.setdefault(l, []).append(np.arange(start, start + 2 * l + 1))
    shells = []
    for l, index in rows.items():
        index = np.array(index)
        f = np.array([fock[np.ix_(q, q)] for q in index.T])
        s = np.array([overlap[np.ix_(q, q)] for q in index.T])
        assert np.abs(f - f.mean(0)).max() < 1e-5   # the ion is spherical
        energy, coef = eigh(f.mean(0), s.mean(0))
        for k in range(len(energy)):
            c = np.zeros((mol.nao, 2 * l + 1))
            for m in range(2 * l + 1):
                c[index[:, m], m] = coef[:, k]
            name = str(l + 1 + k) + 'spdfgh'[l]
            shells.append(SimpleNamespace(e=energy[k], l=l, c=c, name=name))
    shells.sort(key=lambda sh: sh.e)
    position = 0
    for sh in shells:
        sh.members = np.arange(position, position + 2 * sh.l + 1)
        position += 2 * sh.l + 1
    return shells


def prepare_gw(basis):
    mol, mf = run_hartree_fock(basis)
    shells = spherical_shells(mol, mf)
    nocc = mol.nelectron // 2
    empty = [sh for sh in shells if sh.members[0] >= nocc]
    assert empty[0].members[0] == nocc and empty[0].l == 1
    c = np.hstack([sh.c for sh in shells])
    eps = np.concatenate([[sh.e] * len(sh.members) for sh in shells])
    co, cv = c[:, :nocc], c[:, nocc:]
    nmo, nvir = len(eps), len(eps) - nocc
    gap = (eps[None, nocc:] - eps[:nocc, None]).ravel()
    coulomb = ao2mo.general(mf._eri, (co, cv, co, cv), compact=False)
    pair = ao2mo.general(mf._eri, (empty[0].c, c, co, cv), compact=False)
    root = np.sqrt(gap)
    casida = np.diag(gap**2) + 4 * root[:, None] * coulomb * root[None, :]
    omega2, t = np.linalg.eigh(casida)
    assert omega2.min() > 0
    exc = np.sqrt(omega2)
    w = np.sqrt(2) * pair @ (root[:, None] * t / np.sqrt(exc))
    return SimpleNamespace(mol=mol, shells=shells, empty=empty, nocc=nocc,
                           eps=eps, gap=gap, coulomb=coulomb, exc=exc,
                           pair=pair.reshape(3, nmo, nocc, nvir),
                           w=w.reshape(3, nmo, -1), e0=empty[0].e,
                           occupied=np.arange(nocc))


def sigma(g, omega, states):
    """3x3 correlation self-energy of the 4p level from the listed orbitals."""
    states = np.asarray(states, dtype=int)
    side = np.where(states < g.nocc, -1.0, 1.0)
    den = omega - g.eps[states][:, None] - side[:, None] * g.exc[None, :]
    ws = g.w[:, states]
    return np.tensordot(ws / den, ws, axes=([1, 2], [1, 2]))


def quasiparticle(g, i, states):
    e = g.e0
    for _ in range(100):
        new = g.e0 + sigma(g, e, states)[i, i]
        if abs(new - e) < 1e-12:
            return new
        e = new
    raise AssertionError('quasiparticle equation did not converge')


def shell_kernel(g, shell, omega):
    ws = g.w[:, shell.members]
    return np.einsum('ias,jbs->iajb', ws / (omega - shell.e - g.exc), ws)


def strengths(g, shell, omega):
    k = shell_kernel(g, shell, omega)
    a = np.einsum('iijj->', k) / 9
    b = 2 * k[X, Y, X, Y]
    return a, b, a + b / 6


def spread(matrix):
    return np.ptp(np.linalg.eigvalsh(matrix))


g = prepare_gw('def2-tzvp')
w0 = g.e0
p_shells = [sh for sh in g.empty if sh.l == 1]
one = np.eye(3)
rng = np.random.default_rng(7)

# Isotropic form of the kernel and the projector formula, for every p shell
for sh in p_shells:
    a, b, d = strengths(g, sh, w0)
    kernel = shell_kernel(g, sh, w0)
    form = a * np.einsum('ia,jb->iajb', one, one) + b * (
        (np.einsum('ij,ab->iajb', one, one)
         + np.einsum('ib,ja->iajb', one, one)) / 2
        - np.einsum('ia,jb->iajb', one, one) / 3)
    assert np.abs(kernel - form).max() < 1e-6 * np.abs(kernel).max()
    assert w0 < sh.e + g.exc.min() and a < 0 and b < 0
    full = sigma(g, w0, sh.members)
    assert np.allclose(full, (a + 5 * b / 3) * one, atol=1e-6 * abs(a + b))
    for k in (1, 2):
        kept = np.linalg.qr(rng.normal(size=(3, 3)))[0][:, :k]
        u = np.einsum('ias,ak->iks', g.w[:, sh.members], kept)
        direct = np.einsum('iks,jks->ij', u / (w0 - sh.e - g.exc), u)
        law = d * kept @ kept.T + b / 2 * k * one
        assert np.allclose(direct, law, atol=1e-6 * abs(a + b))
        assert abs(spread(direct) - abs(d)) < 1e-5 * abs(d)
        assert np.isclose(np.trace(direct), k / 3 * np.trace(full), rtol=1e-6)

# The shell used for the worked cut: largest |D|, own 4p shell excluded
cut = max(p_shells[1:], key=lambda sh: abs(strengths(g, sh, w0)[2]))
A, B, D = strengths(g, cut, w0)

# Independent road to Sigma: Dyson equation for W on the imaginary axis
z_member = cut.members[Z_AXIS]
source = np.array([g.pair[i, z_member].ravel() for i in (X, Z_AXIS)]).T
distance = cut.e - w0
assert distance > 0
nodes, weights = np.polynomial.legendre.leggauss(64)
integral = np.zeros(2)
for t, wt in zip(nodes, weights):
    nu = distance * (1 + t) / (1 - t)
    jac = 2 * distance / (1 - t)**2
    response = 4 * g.gap / (g.gap**2 + nu**2)
    solved = np.linalg.solve(np.eye(len(g.gap)) + g.coulomb * response, source)
    minus_w = np.sum(source * response[:, None] * solved, axis=0)
    integral -= wt * jac * minus_w * distance / (distance**2 + nu**2) / np.pi
from_poles = np.diag(sigma(g, w0, [z_member]))[[X, Z_AXIS]]
assert np.allclose(integral, from_poles, rtol=1e-4)
D_dyson = integral[1] - integral[0]
assert abs(D_dyson - D) < 1e-3 * abs(D)

# Scan of the ends of the empty-state sum, members added in one fixed order
boundary_spread, scan = 0.0, []
total = sigma(g, w0, g.occupied)
for sh in g.empty:
    inside = 0.0
    for member in sh.members:
        total = total + sigma(g, w0, [member])
        if member != sh.members[-1]:
            inside = max(inside, spread(total))
    boundary_spread = max(boundary_spread, spread(total))
    scan.append((sh, inside))
assert boundary_spread * EV < 1e-5

# Quasiparticle energies with 0, 1, 2, 3 members kept (order z, x, y)
lower = np.arange(cut.members[0])
order = cut.members[[Z_AXIS, X, Y]]
levels = []
for k in range(4):
    states = np.concatenate([lower, order[:k]])
    levels.append([quasiparticle(g, i, states) for i in range(3)])
levels = np.array(levels)
assert np.ptp(levels[0]) * EV < 1e-5 and np.ptp(levels[3]) * EV < 1e-5
assert min(np.ptp(levels[1]), np.ptp(levels[2])) * EV > 1e-4
one_kept = np.concatenate([lower, order[:1]])
ex, ez = levels[1][X], levels[1][Z_AXIS]
h = 1e-4
slope = (sigma(g, ex + h, one_kept)[X, X]
         - sigma(g, ex - h, one_kept)[X, X]) / (2 * h)
Zfac = 1 / (1 - slope)
D_at_ez = strengths(g, cut, ez)[2]
assert abs((ez - ex) - Zfac * D_at_ez) < 0.01 * abs(ez - ex)
e_all = quasiparticle(g, X, np.arange(len(g.eps)))

# Orientation of the single kept orbital
orientation = []
for axis in ([0, 0, 1], [1, 2, 2], [1, 1, 1]):
    n = np.array(axis) / np.linalg.norm(axis)
    u = np.einsum('ias,a->is', g.w[:, cut.members], n)
    m = (u / (w0 - cut.e - g.exc)) @ u.T
    assert np.allclose(np.diag(m), D * n**2 + B / 2, atol=1e-6 * abs(A + B))
    orientation.append((axis, np.ptp(np.diag(m)), spread(m)))
assert orientation[2][1] < 1e-4 * orientation[2][2]

# Neglected effect: spin-orbit splitting of 4p in the field of the ion
r = np.geomspace(1e-5, 60, 6000)
line = np.zeros((len(r), 3))
line[:, 2] = r
ao = g.mol.eval_gto('GTOval_sph', line)
c_occ = np.hstack([sh.c for sh in g.shells if sh.members[0] < g.nocc])
density = 2 * np.sum((ao @ c_occ)**2, axis=1)
enclosed = cumulative_trapezoid(4 * np.pi * r**2 * density, r, initial=0)
radial2 = (ao @ g.empty[0].c[:, Z_AXIS])**2 * 4 * np.pi / 3
assert abs(enclosed[-1] - g.mol.nelectron) < 1e-2
assert abs(trapezoid(radial2 * r**2, r) - 1) < 1e-3
nuclear_charge = g.mol.atom_charge(0)
zeta = fine_structure**2 / 2 * trapezoid(
    radial2 * (nuclear_charge - enclosed) / r, r)
spin_orbit = 1.5 * zeta

# Neglected effect: scalar relativity, Hartree-Fock level, uncontracted basis
e_rel = []
for flag in (False, True):
    mol_u, mf_u = run_hartree_fock('unc-def2-svp', flag)
    lumo = mol_u.nelectron // 2
    assert np.ptp(mf_u.mo_energy[lumo:lumo + 3]) < 1e-5
    e_rel.append(mf_u.mo_energy[lumo])

# Neglected effect: second-order exchange with the bare interaction
v = g.pair[Z_AXIS]
eo, ev = g.eps[:g.nocc], g.eps[g.nocc:]
va, vi = v[g.nocc:], v[:g.nocc]
den_a = w0 + eo[None, :, None] - ev[:, None, None] - ev[None, None, :]
den_i = w0 + ev[None, None, :] - eo[:, None, None] - eo[None, :, None]
exchange2 = (-np.sum(va * va.transpose(2, 1, 0) / den_a)
             - np.sum(vi * vi.transpose(1, 0, 2) / den_i))

# Neglected effect: finite basis
big = prepare_gw('def2-qzvp')
e_big = quasiparticle(big, X, np.arange(len(big.eps)))
d_big = max(abs(strengths(big, sh, big.e0)[2])
            for sh in big.empty if sh.l == 1 and sh is not big.empty[0])

print('Ga+ ion, GW from Hartree-Fock, def2-TZVP')
print(f'occupied / empty orbitals: {g.nocc} / {len(g.eps) - g.nocc}')
print(f'Hartree-Fock 4p energy: {g.e0 * EV:.4f} eV')
print(f'lowest screening excitation: {g.exc.min() * EV:.3f} eV')
print('empty p shells at omega = Hartree-Fock 4p energy:')
for sh in p_shells:
    a, b, d = (q * EV for q in strengths(g, sh, w0))
    print(f' {sh.name}: level {sh.e * EV:.3f}, A {a:.5f}, B {b:.5f},'
          f' D {d:.5f} eV')
print('largest eigenvalue spread of Sigma for cuts inside a shell, in one fixed order of members:')
for sh, inside in scan:
    if sh.l > 0:
        print(f' {sh.name} ({len(sh.members)} members), level'
              f' {sh.e * EV:.3f} eV: {inside * EV:.5f} eV')
print(f'largest spread at shell boundaries: {boundary_spread * EV:.1e} eV')
print(f'shell cut in the worked example (basis-set continuum state, numbered within the basis): {cut.name}')
print(f'complete-shell value A+5B/3: {(A + 5 * B / 3) * EV:.5f} eV')
print(f'D from imaginary-axis integral: {D_dyson * EV:.5f} eV')
print('quasiparticle energies x, y, z (eV), members kept z, x, y:')
for k in range(4):
    print(f' {k} kept: ' + ', '.join(f'{q * EV:.5f}' for q in levels[k])
          + f'; mean {levels[k].mean() * EV:.5f}')
print(f'E_z - E_x with z kept: {(ez - ex) * EV:.5f} eV'
      f' = {(ez - ex) * EV * 1000:.2f} meV')
print(f'Z: {Zfac:.4f}; D at E_z: {D_at_ez * EV:.5f} eV;'
      f' Z*D: {Zfac * D_at_ez * EV:.5f} eV')
print(f'4p energy with all empty orbitals: {e_all * EV:.4f} eV')
print('one kept orbital along an axis: diagonal spread, eigenvalue spread')
for axis, diag, eig in orientation:
    print(f' {axis}: {diag * EV:.5f} eV, {eig * EV:.5f} eV')
print('neglected effects:')
print(f' spin-orbit splitting of 4p: {spin_orbit * EV:.4f} eV')
print(f' scalar-relativistic shift of 4p, small uncontracted basis: {(e_rel[1] - e_rel[0]) * EV:.4f} eV')
print(f' bare second-order exchange: {exchange2 * EV:.4f} eV')
print(f' 4p energy in def2-QZVP: {e_big * EV:.4f} eV,'
      f' change {(e_big - e_all) * EV:.4f} eV')
print(f' largest |D| in def2-QZVP, 4p shell excluded: {d_big * EV:.5f} eV')
print('all good')
```

Running it gives:

```
Ga+ ion, GW from Hartree-Fock, def2-TZVP
occupied / empty orbitals: 15 / 33
Hartree-Fock 4p energy: -5.2870 eV
lowest screening excitation: 15.748 eV
empty p shells at omega = Hartree-Fock 4p energy:
 4p: level -5.287, A -0.07750, B -0.04891, D -0.08566 eV
 5p: level 4.223, A -0.05419, B -0.01006, D -0.05586 eV
 6p: level 91.199, A -0.02919, B -0.00093, D -0.02934 eV
largest eigenvalue spread of Sigma for cuts inside a shell, in one fixed order of members:
 4p (3 members), level -5.287 eV: 0.08566 eV
 4d (5 members), level 2.036 eV: 0.08531 eV
 5p (3 members), level 4.223 eV: 0.05586 eV
 5d (5 members), level 19.689 eV: 0.03963 eV
 4f (7 members), level 23.013 eV: 0.01665 eV
 6d (5 members), level 62.384 eV: 0.00280 eV
 6p (3 members), level 91.199 eV: 0.02934 eV
largest spread at shell boundaries: 4.4e-12 eV
shell cut in the worked example (basis-set continuum state, numbered within the basis): 5p
complete-shell value A+5B/3: -0.07096 eV
D from imaginary-axis integral: -0.05586 eV
quasiparticle energies x, y, z (eV), members kept z, x, y:
 0 kept: -5.47841, -5.47841, -5.47841; mean -5.47841
 1 kept: -5.48331, -5.48331, -5.53755; mean -5.50139
 2 kept: -5.54244, -5.48821, -5.54244; mean -5.52436
 3 kept: -5.54732, -5.54732, -5.54732; mean -5.54732
E_z - E_x with z kept: -0.05424 eV = -54.24 meV
Z: 0.9776; D at E_z: -0.05548 eV; Z*D: -0.05423 eV
4p energy with all empty orbitals: -5.8022 eV
one kept orbital along an axis: diagonal spread, eigenvalue spread
 [0, 0, 1]: 0.05586 eV, 0.05586 eV
 [1, 2, 2]: 0.01862 eV, 0.05586 eV
 [1, 1, 1]: 0.00000 eV, 0.05586 eV
neglected effects:
 spin-orbit splitting of 4p: 0.0854 eV
 scalar-relativistic shift of 4p, small uncontracted basis: 0.0219 eV
 bare second-order exchange: 0.0784 eV
 4p energy in def2-QZVP: -5.8894 eV, change -0.0872 eV
 largest |D| in def2-QZVP, 4p shell excluded: 0.03883 eV
all good
```
